# Oxide scaling activation energy: fixed oxygen pressure versus fixed H2O/H2 ratio

## Question

I am trying to make sense of parabolic oxidation data for a metal M that forms a compact monoxide MO. The scale grows by cation vacancies. One series of runs was made at a fixed oxygen partial pressure. In the other, the gas was a steam–hydrogen mixture with a fixed ratio $r=p_{\rm H_2O}/p_{\rm H_2}$. In both, the gas is far more oxidising than it needs to be to form MO.

The two Arrhenius plots have different slopes, although the oxide and the moving defect should be the same. I understand that the oxygen pressure of a steam–hydrogen mixture depends on temperature, so water's dissociation enthalpy should appear somewhere. But does all of it appear, or half, or some other fraction? And is the larger slope telling me about a higher diffusion barrier?

## Answer

The fraction depends on how the growth rate responds to oxygen pressure, and that depends on the charge of the vacancies. I take them to be doubly charged and compensated by holes, and return to singly charged ones below.

### Conventions

Let $X$ be the scale thickness and define the parabolic constant $k$ by $X^2=2kt$, so that $dX/dt=k/X$. The apparent activation energy is

$$E=-k_B\,\frac{d\ln k}{d(1/T)} ,$$

written $E_p$ when the oxygen pressure $p$ is held fixed and $E_r$ when $r$ is held fixed. Pressures are in bar, relative to a standard pressure of 1 bar. The enthalpy $H_w$ belongs to

$$\mathrm{H_2O\rightarrow H_2+\tfrac12 O_2},$$

per water molecule. This matters: if the reaction is written for two water molecules, its enthalpy is twice as large and every fraction below is halved.

I assume dilute defects that do not interact, local equilibrium in the scale and at its two faces, an equilibrated gas, and growth limited by lattice diffusion.

### How many vacancies are there?

Oxygen creates vacancies at the outer face through

$$\tfrac12\mathrm{O_2}=\mathrm{O_O}+V''+2h .$$

Let $y$ be the number of vacancies per cation site and $h$ the number of holes per cation site. The equilibrium condition is $yh^2=K_Vp^{1/2}$. Charge neutrality requires $h=2y$, hence

$$4y^3=K_Vp^{1/2},\qquad y=\left(\frac{K_V}{4}\right)^{1/3}p^{1/6}.$$

The sixth root comes from sharing half an oxygen molecule's worth of chemical potential among three defects.

### From vacancies to growth rate

Let $s$ run from the gas face to the metal face, let primes on $y$, $h$ and $\phi$ denote $d/ds$, and let $\phi$ be the electric potential in units of $k_BT/e$. The fluxes, divided by the cation site density, are

$$j_V=-D_V(y'-2y\phi'),\qquad j_h=-D_h(h'+h\phi').$$

No net current flows, so $-2j_V+j_h=0$. With $h=2y$ this becomes

$$-2D_h(y'+y\phi')=2j_V
\quad\Rightarrow\quad
y\phi'=-y'-\frac{j_V}{D_h}.$$

Substitution into the vacancy flux gives

$$j_V=-D_V\left(3y'+\frac{2j_V}{D_h}\right)
\quad\Rightarrow\quad
j_V=-\frac{3D_V}{1+2D_V/D_h}\,y' .$$

For very mobile holes the factor is 3: one part is ordinary diffusion and two parts come from the field that the holes set up.

Because $y\ll1$, few vacancies are stored in the scale compared with the number that cross it, and $j_V$ is nearly uniform. Each vacancy moving inward is a cation moving outward, which adds one unit of MO. Therefore

$$\frac{dX}{dt}=\frac{3D_V(y_g-y_m)}{X},\qquad k=3D_V(y_g-y_m),$$

where $g$ and $m$ denote the gas and metal faces. At the metal face the oxygen pressure is the dissociation pressure $p_d$. With

$$x=\left(\frac{p_d}{p}\right)^{1/6}$$

we have $y_m=xy_g$, and

$$k=3D_V\left(\frac{K_V}{4}\right)^{1/3}p^{1/6}(1-x).$$

"Far above dissociation" means $x\ll1$. Because of the sixth root, this is a much stronger demand than $p_d\ll p$.

### Slope at fixed oxygen pressure

Let $D_V\propto e^{-H_m/k_BT}$ and $K_V\propto e^{-H_V/k_BT}$. These two factors contribute $H_m+H_V/3$ to $E_p$.

The factor $1-x$ also depends on temperature. For $\mathrm{MO\rightarrow M+\frac12O_2}$, with enthalpy $H_{\rm ox}$, the equilibrium constant is $p_d^{1/2}$, so

$$\frac{d\ln p_d}{d(1/T)}=-\frac{2H_{\rm ox}}{k_B},
\qquad
\left(\frac{dx}{d(1/T)}\right)_p=-\frac{H_{\rm ox}}{3k_B}x .$$

Its contribution to the activation energy is

$$-k_B\frac{d\ln(1-x)}{d(1/T)}
=\frac{k_B}{1-x}\frac{dx}{d(1/T)}
=-\frac{H_{\rm ox}}{3}\frac{x}{1-x}.$$

Thus

$$E_p=H_m+\frac{H_V}{3}-\frac{H_{\rm ox}}{3}\frac{x}{1-x}.$$

The last term is negative because heating raises $p_d$, which raises the vacancy fraction at the metal face relative to that at the gas face.

### Slope at fixed water-to-hydrogen ratio

The gas equilibrium is

$$K_w=\frac{p_{\rm H_2}p^{1/2}}{p_{\rm H_2O}}=\frac{p^{1/2}}{r},
\qquad \ln p=2\ln K_w+2\ln r .$$

Since $d\ln K_w/d(1/T)=-H_w/k_B$, holding $r$ fixed gives

$$-k_B\left(\frac{d\ln p}{d(1/T)}\right)_r=2H_w .$$

Now regard $k$ as a function of $T$ and $p$. The chain rule gives, with both slopes taken at the same $T$ and $p$,

$$E_r=E_p+2H_w\left(\frac{\partial\ln k}{\partial\ln p}\right)_T .$$

From the growth law, and from $\partial x/\partial\ln p=-x/6$,

$$\left(\frac{\partial\ln k}{\partial\ln p}\right)_T
=\frac16+\frac{x}{6(1-x)}=\frac{1}{6(1-x)} .$$

Therefore

$$\boxed{E_r-E_p=\frac{H_w}{3(1-x)}\;\longrightarrow\;\frac{H_w}{3}\quad(x\ll1).}$$

So the fraction is one third: the oxygen pressure carries $2H_w$, and the growth rate follows its sixth root. The extra energy is not a higher diffusion barrier. At fixed $r$, heating raises the oxygen pressure of the gas, which puts more vacancies at the outer face.

### If the vacancies are singly charged

Then $\frac12\mathrm{O_2}=\mathrm{O_O}+V'+h$ and $h=y$, so $y^2\propto p^{1/2}$ and $y\propto p^{1/4}$. Far above dissociation, $\partial\ln k/\partial\ln p=1/4$ and the difference is $H_w/2$. Measuring both slopes can therefore help to identify the vacancy charge, provided that the other assumptions hold.

### Numbers for a manganese monoxide scale

Take 1273 K and $r=100$. The thermochemical inputs are rough values for MnO: $H_{\rm ox}=4.0$ eV with an entropy of $7.6\times10^{-4}$ eV/K. The defect inputs are round model values, not measurements: $H_m=1.4$ eV, $H_V=0.6$ eV, and prefactors 0.01 cm²/s for $D_V$ and 0.2 for $K_V$. The water equilibrium, computed from partition functions with rounded molecular data, gives $K_w=5.175\times10^{-8}$ bar$^{1/2}$ and $H_w=2.587$ eV. Hence

$$p=(5.175\times10^{-8}\times100)^2=2.68\times10^{-11}\ \text{bar}.$$

With $p_d=9.74\times10^{-25}$ bar, $x=0.0058$. The pressure exceeds $p_d$ by more than thirteen orders of magnitude, yet $x$ is still about half a percent.

With $K_V=8.43\times10^{-4}$ bar$^{-1/2}$ and $D_V=2.867\times10^{-8}$ cm²/s,

$$y_g=\left(\frac{8.43\times10^{-4}}4\right)^{1/3}(2.68\times10^{-11})^{1/6}=1.03\times10^{-3},$$

$$k=3(2.867\times10^{-8})(1.029\times10^{-3})(0.9942)
=8.80\times10^{-11}\ \text{cm}^2/\text{s}.$$

Starting from bare metal, ten hours give $X=\sqrt{2k(36000\ \text{s})}=25$ µm.

The limiting difference is $2.587/3=0.862$ eV, or 83 kJ/mol. The factor $1/(1-x)$ raises it to 0.867 eV. Finite temperature differences of the numerically integrated growth rate give:

| $r$ | $x$ | $E_p$ (eV) | $E_r$ (eV) | difference (eV) |
|---:|---:|---:|---:|---:|
| 100 | 0.006 | 1.592 | 2.460 | 0.867 |
| 1 | 0.027 | 1.563 | 2.449 | 0.886 |
| 0.001 | 0.267 | 1.114 | 2.291 | 1.177 |

In the last row, $0.862/(1-0.267)=1.18$ eV: the simple third has failed, but the full formula has not. This row illustrates the model; I have not established that vacancies still dominate in real MnO at such a low oxygen pressure.

An experimenter would fit a line over a range. Between 1173 and 1373 K, with $p$ held at its 1273 K value in one series and $r=100$ in the other, the fitted energies are 1.592 and 2.459 eV. At 1173 K the parabolic constant at fixed ratio is about half that at fixed pressure ($1.30$ against $2.55\times10^{-11}$ cm²/s). At 1373 K it is 1.8 times as large ($4.51$ against $2.53\times10^{-10}$ cm²/s). The lines cross at 1273 K because the pressures were matched there. The fixed-pressure series also needs a buffered gas: free oxygen at $2.7\times10^{-11}$ bar would reach the surface over a hundred times too slowly to sustain this growth. With steam and hydrogen, $r$ would have to be reset at each temperature, from about 750 at 1173 K to 18 at 1373 K.

### What a real scale may do differently

With several kinds of cation defect, a more general form is useful. If electronic carriers are very mobile, their electrochemical potential is nearly uniform, and the cation flux is driven by the gradient of the metal's chemical potential $\mu_M$. At fixed temperature, equilibrium with nearly stoichiometric MO gives $d\mu_M=-\frac12k_BT\,d\ln p$. Integrating the flux across the scale gives Wagner's formula,

$$k=\frac12\int_{p_d}^{p}D_M\,d\ln p' ,$$

where $D_M$ is the sum of each mobile cation defect's site fraction times its diffusivity. Differentiating at the upper limit gives $\partial\ln k/\partial\ln p=D_M(p)/2k$, hence

$$E_r-E_p=\frac{H_wD_M(p)}{k}.$$

At 1273 K and $r=100$, with all cation defects given the same diffusivity, the 0.867 eV difference moves as follows when each change is made alone:

- Binding a hole to a vacancy by 0.4 eV makes some vacancies singly charged, a move toward $H_w/2$. It adds 0.022 eV if the bound hole has a single available state, but 0.18 eV if it can sit on any of the twelve neighbouring cations. The latter value allows only one bound hole per vacancy; binding a second would raise it further.
- An electronic gap of 2.4 eV and a Frenkel energy of 3.0 eV, which admit electrons and interstitials, add 0.005 eV.
- Immobile protons, at an assumed $10^{-4}$ per cation site in both series, subtract 0.115 eV. If the fixed-pressure series is dry and only the steam-grown scale contains them, they subtract about 0.20 eV.

The effect of immobile protons is large, although they number only a tenth of the vacancies at the gas face. To see why, let $d$ be their site fraction. Neutrality becomes $h+d=2y$, and equilibrium gives $y(2y-d)^2=K_Vp^{1/2}$. Thus

$$d\ln p=2\left(\frac1y+\frac4{2y-d}\right)dy .$$

Putting this into Wagner's integral with $D_M=D_Vy$,

$$\frac{k}{D_V}=\int_{y_m}^{y_g}\left(3+\frac{2d}{2y-d}\right)dy
=3(y_g-y_m)+d\ln\frac{h_g}{h_m}.$$

Immobile protons keep vacancies present deep in the scale, where oxygen alone would create very few. That part of the growth rate responds weakly to the outer oxygen pressure. Solving neutrality at the two faces gives $y_g\approx1.06\times10^{-3}$, $y_m\approx5.2\times10^{-5}$ and $\ln(h_g/h_m)\approx6.2$. Then $k/D_V\approx3.65\times10^{-3}$, and the difference is $2.587\times1.06/3.65\approx0.75$ eV, as the full calculation finds. This estimate leaves out electrons: with the 2.4 eV gap they outnumber holes at the metal face and halve $y_m$ to $2.5\times10^{-5}$, although the proton shift changes only from 0.115 to 0.107 eV. It also holds only for immobile, evenly spread protons. Protons that move freely but carry no net flux follow the same electric potential as the holes, so $d/h$ is uniform and they become scarce near the metal. Neutrality then makes $h$ proportional to $y$, which restores the sixth root. If $d/h$ at a given temperature is the same in both series, the shift vanishes. In practice the proton content can also differ between the series and vary with temperature and steam pressure.

Coulomb interactions between the defects are not negligible in this example. At a vacancy fraction of $10^{-3}$ the Debye length is only 0.6 to 0.7 nm. A rough extended Debye–Hückel estimate, with a relative permittivity of 18 to 22 and a closest approach of 0.3 to 0.6 nm, raises the difference by about 0.1 to 0.3 eV. Because the Debye length is well below the mean vacancy spacing of 2.8 nm, the theory is being used outside its range of validity, and the estimate shows only that the effect may be large. This partly describes the same attraction as hole binding, so the two shifts should not be added. One third is thus the limit for non-interacting defects, not a precise prediction for this scale, and a measured difference between $H_w/3$ and $H_w/2$ does not by itself settle the vacancy charge.

Two transport corrections are much smaller. For a hole mobility of 0.01 cm²/Vs, $2D_V/D_h=5\times10^{-5}$, which is the relative loss of $k$. Growth also releases hydrogen. At 1 bar total pressure, with a 0.5 cm stagnant gas layer and a hydrogen diffusivity of 5 cm²/s, the surface hydrogen pressure is 0.3% above the bulk value after ten hours. Since $k\propto r^{1/3}$, $k$ falls by about 0.1%. The hydrogen rise scales as $1/X$, so it would be about 7% at 1 µm, and early data are less safe.

For the real material, the ratio $r=100$ is strongly oxidising compared with the hydrogen-rich gases used for bright annealing. It still lies below the estimated limit for forming Mn₃O₄: $8\times10^{-10}$ against $3\times10^{-5}$ bar at 1373 K from the rough inputs; the measured MnO–Mn₃O₄ buffer lies lower, near $5\times10^{-6}$ bar, still far above the gas. Real scales are also polycrystalline. If grain boundaries merely multiply the diffusivity by a temperature-dependent factor, both slopes change equally and their difference survives. If boundary defects respond differently to oxygen, it does not; I have not sized that case. A slow surface reaction would also invalidate the comparison, and a straight plot of $X^2$ against $t$ does not rule one out. Suppose growth follows $t=X^2/2k+X/l$, where $l$ is the rate constant of the surface step, and the last term makes up a fifth of a ten-hour run. A straight-line fit of $X^2$ from 1 to 10 h then has $R^2>0.999$, yet gives a $k$ about 16% too low. Fit both terms in each gas before interpreting the slopes.

The remaining values are in the numerical output below.

## Table of computed values

```
Reference temperature: 1273 K; H2O/H2 ratio: 100
Input water dissociation energy at 0 K: 2.48 eV
Input MnO dissociation: H 4.0 eV, S 7.60e-04 eV/K
Input Mn3O4 reduction: H 2.4 eV, S 1.30e-03 eV/K
Input vacancy formation: H_V 0.6 eV, prefactor 0.2
Input migration: H_m 1.4 eV, prefactor 0.01 cm2/s
Water constant K_w: 5.175e-08 bar^0.5
H_w at 1173 K: 2.5818 eV
H_w at 1273 K: 2.5867 eV
H_w at 1373 K: 2.5910 eV
H_w/3 at reference: 0.8622 eV = 83.2 kJ/mol
Oxygen pressure: 2.678e-11 bar
MnO dissociation pressure: 9.742e-25 bar
x at reference: 0.00576
K_V: 8.426e-04 bar^-0.5; D_V: 2.867e-08 cm2/s
Vacancy fraction at gas side: 1.029e-03
Parabolic constant k: 8.801e-11 cm2/s
Thickness after 10 h: 25.2 um
r=0.001: x=0.2672, E_p=1.1139, E_r=2.2905, gap=1.1766 eV
r=1: x=0.0267, E_p=1.5634, E_r=2.4493, gap=0.8859 eV
r=100: x=0.0058, E_p=1.5923, E_r=2.4595, gap=0.8672 eV
Singly charged vacancy gap: 1.2939 eV; H_w/2: 1.2933 eV
T=1173 K: k fixed p 2.548e-11, fixed r 1.302e-11 cm2/s
  p at fixed r 4.82e-13, Mn3O4 limit 3.02e-08 bar
T=1273 K: k fixed p 8.801e-11, fixed r 8.801e-11 cm2/s
  p at fixed r 2.68e-11, Mn3O4 limit 1.26e-06 bar
T=1373 K: k fixed p 2.525e-10, fixed r 4.506e-10 cm2/s
  p at fixed r 8.33e-10, Mn3O4 limit 3.05e-05 bar
Fitted E: fixed p 1.5919, fixed r 2.4594 eV
Fitted gap: 0.8676 eV
Inputs: V' binding 0.4, electronic gap 2.4, Frenkel 3.0 eV
Gap shift, singly charged vacancies: +0.0218 eV
Gap shift, electrons, interstitials: +0.0052 eV
Gap shift, protons 1e-4 per site: -0.1151 eV
Gap shift, all three together: -0.0804 eV
Flux factor at D_h/D_V=10: 2.5002
Input hole mobility: 0.01 cm2/Vs
Example D_h/D_V: 3.83e+04; factor 3.0003
Finite hole mobility, relative loss of k: 5.2e-05
Inputs: oxide 13 cm3/mol, gas layer 0.5 cm
Input hydrogen gas diffusivity: 5 cm2/s
Surface hydrogen rise at 10 h: 0.288 percent
Ratio change by water dissociation: 5.4e-09 (relative)
```
